# Polar-catastrophe thickness of LaAlO3 on SrTiO3 and the charge beyond onset

## 1. What dimensions fix

A LaAlO3 film on SrTiO3 carries a built-in polarisation of magnitude \(P_0\). The resulting field tilts the film's bands until, at a thickness \(t_c\), electrons can lower their energy by moving from the outer surface to the interface. Let \(\varepsilon_0\) be the vacuum permittivity, \(\varepsilon_r\) the relative permittivity of the film, \(\Delta\) the energy needed to transfer one electron at zero film field, and \(e>0\) the elementary charge. The onset compares a potential drop across the film with \(\Delta/e\), so suppose that \(t_c\) depends only on \(P_0/\varepsilon_0\), \(\Delta/e\) and \(\varepsilon_r\).

The ratio \(P_0/\varepsilon_0\) is a field, in V/m, and \(\Delta/e\) is a potential, in V. They form one length, so

\[
t_c=\frac{\varepsilon_0\Delta}{eP_0}\,f(\varepsilon_r).
\]

For \(P_0=0.52\) C/m² and \(\Delta=3.25\) eV the prefactor is 0.055 nm, much less than a unit cell. The dimensionless function \(f\) therefore matters. Electrostatics will give \(f=\varepsilon_r\), and with \(\varepsilon_r=24\) the thickness becomes 1.33 nm.

## 2. The polarisation and its direction

The film is grown along (001) on TiO2-terminated SrTiO3 and ends in an AlO2 plane. Let \(z\) point outward, from substrate to surface. With formal ionic charges, each LaO plane carries \(+e\) and each AlO2 plane \(-e\) per in-plane cell of area \(a^2\). The planes are \(c/2\) apart, where \(c\) is the cell height.

The stacking starts with LaO, so each cell has its positive plane below its negative one. Its dipole points inward and has magnitude \((e/a^2)(c/2)\) per area. Dividing by \(c\) gives the dipole per volume:

\[
P_0=\frac{1}{c}\,\frac{e}{a^2}\,\frac{c}{2}=\frac{e}{2a^2}.
\]

The termination decides which planes are paired into a cell, and hence the direction of the dipole: with AlO2 below LaO in each cell, the magnitude would be the same but the dipole would point outward. With the substrate's \(a\approx0.3905\) nm the formula gives 0.525 C/m². The value 0.52 C/m² used below is 1% smaller.

Let \(E\) be the outward field and \(p\) the outward polarisation that it induces, through both electrons and ions. In a linear dielectric

\[
p=\varepsilon_0(\varepsilon_r-1)E .
\]

The total polarisation along \(z\) is \(-P_0+p\), so the displacement is

\[
D=\varepsilon_0E-P_0+p=\varepsilon_0\varepsilon_rE-P_0 .
\]

There is no applied field and the whole stack is neutral, so \(D=0\) outside it. Without free charge at the interface, \(D\) is continuous and also vanishes in the film:

\[
E=\frac{P_0}{\varepsilon_0\varepsilon_r}.
\]

This field points outward. The electrostatic potential falls towards the surface, and the energy of an electron, whose charge is \(-e\), rises by \(eEt\) across a film of thickness \(t\).

## 3. Energy and onset

Let a charge \(q\) per area be transferred: electrons of areal charge \(-q\) collect at the interface and leave holes of charge \(+q\) at the surface. Just above the interface Gauss's law now gives \(D=-q\), so that

\[
\varepsilon_0E=P_0-p-q .
\]

The energy per area contains the field energy, the cost of polarising the film and the cost of transferring the electrons:

\[
W=t\left[\frac{(P_0-p-q)^2}{2\varepsilon_0}
+\frac{p^2}{2\varepsilon_0(\varepsilon_r-1)}\right]
+\frac{q\Delta}{e}.
\]

The second term is chosen so that minimisation returns the linear law for \(p\). The energy \(\Delta\) runs from the valence edge of LaAlO3 to the conduction edge of SrTiO3 at zero film field, so it includes the band offset. For the moment the carriers have no kinetic energy.

Setting \(\partial W/\partial p=0\) gives

\[
-\frac{P_0-p-q}{\varepsilon_0}+\frac{p}{\varepsilon_0(\varepsilon_r-1)}=0 .
\]

Multiplication by \(\varepsilon_0(\varepsilon_r-1)\) and collection of the terms in \(p\) gives

\[
\varepsilon_r\,p=(\varepsilon_r-1)(P_0-q),
\qquad
P_0-q-p=\frac{P_0-q}{\varepsilon_r}.
\]

Substituted in the bracket of \(W\), these yield

\[
\frac{(P_0-q)^2}{2\varepsilon_0\varepsilon_r^2}
\left[1+(\varepsilon_r-1)\right]
=\frac{(P_0-q)^2}{2\varepsilon_0\varepsilon_r},
\]

and therefore

\[
W(q)=\frac{t(P_0-q)^2}{2\varepsilon_0\varepsilon_r}+\frac{q\Delta}{e}.
\]

Its slope is

\[
\frac{dW}{dq}=-\frac{t(P_0-q)}{\varepsilon_0\varepsilon_r}+\frac{\Delta}{e}.
\]

The second derivative, \(t/(\varepsilon_0\varepsilon_r)\), is positive, so \(W\) has a single minimum. Since \(q\geq0\), no charge moves as long as the slope at \(q=0\) is positive or zero. It changes sign at

\[
\boxed{t_c=\frac{\varepsilon_0\varepsilon_r\Delta}{eP_0}}
\]

This is the condition \(eEt_c=\Delta\): the valence edge at the surface has risen to the conduction edge at the interface.

At onset the stored energy per area is

\[
W(0)=\frac{t_cP_0^2}{2\varepsilon_0\varepsilon_r}=\frac{P_0\Delta}{2e}=0.845\ \text{J/m}^2 .
\]

Complete transfer, \(q=P_0\), would cost \(P_0\Delta/e\), twice as much. If the charge had to move all at once, equating \(W(0)\) with \(W(P_0)\) would put the threshold at \(2t_c=2.66\) nm. Partial transfer is what makes the lower threshold the relevant one.

## 4. The charge just above onset

For \(t>t_c\) the minimum lies where the slope vanishes:

\[
P_0-q=\frac{\varepsilon_0\varepsilon_r\Delta}{et}=\frac{P_0t_c}{t},
\qquad
q=P_0\left(1-\frac{t_c}{t}\right).
\]

Define the relative excess thickness \(\tau=(t-t_c)/t_c\). Then \(t=t_c(1+\tau)\), and for small \(\tau\)

\[
q=P_0\,\frac{\tau}{1+\tau}
=P_0\left[\tau-\tau^2+O(\tau^3)\right].
\]

The leading term is linear, so in this model the transfer begins continuously. A charge \(q\) lowers the potential drop by \(qt/(\varepsilon_0\varepsilon_r)\). The leading term takes \(t=t_c\) in this expression; the first correction is negative because in the thicker film the same charge lowers the drop by more, so less charge is needed.

The errors follow from division by the full result. The leading term alone gives the ratio \(1+\tau\), so it is too large by the fraction \(\tau\). Two terms give \((1-\tau)(1+\tau)=1-\tau^2\), so they are too small by the fraction \(\tau^2\).

### Kinetic energy of the carriers

The transferred carriers must also fill bands. Take one parabolic two-dimensional band on each side, with spin degeneracy two and mass \(m\). Its density of states per area is \(m/(\pi\hbar^2)\), so \(N=q/e\) carriers per area fill it up to \(\pi\hbar^2N/m\). The mean energy is half of this, and the two sides together add

\[
2\times\frac{N}{2}\,\frac{\pi\hbar^2N}{m}
=\frac{\kappa q^2}{2},
\qquad
\kappa=\frac{2\pi\hbar^2}{me^2}.
\]

With \(\kappa q^2/2\) added to \(W\), the condition for the minimum becomes

\[
-\frac{t(P_0-q)}{\varepsilon_0\varepsilon_r}
+\frac{\Delta}{e}+\kappa q=0 .
\]

Multiply by \(\varepsilon_0\varepsilon_r\), use \(\varepsilon_0\varepsilon_r\Delta/e=P_0t_c\), and define the length \(\ell=\varepsilon_0\varepsilon_r\kappa\):

\[
q(t+\ell)=P_0(t-t_c),
\qquad
q=P_0\,\frac{t-t_c}{t+\ell}.
\]

The onset is still \(t_c\), because the added energy is quadratic in \(q\) and has no slope at \(q=0\). With \(\lambda=\ell/t_c\),

\[
q=P_0\,\frac{\tau}{1+\lambda+\tau}
=P_0\left[\frac{\tau}{1+\lambda}
-\frac{\tau^2}{(1+\lambda)^2}+O(\tau^3)\right].
\]

Band filling thus changes the leading coefficient as well as the correction.

This linear law assumes that the band bottoms do not move with \(q\). If the electrons are instead held in a triangular well whose field \(F\) is produced by \(q\) itself, dimensions give a lowest level of order \((\hbar^2e^2F^2/m)^{1/3}\), which is proportional to \(q^{2/3}\). For \(q\to0\) this exceeds the term linear in \(q\). The balance then reads \(\tau\propto q^{2/3}\), or \(q\propto\tau^{3/2}\). The confinement energy of the electrons vanishes with \(q\), so it leaves \(t_c\) unchanged, but the charge starts more slowly. Without exchange between the carriers, this slow start is limited to low densities: for a substrate permittivity of 300 and the free-electron mass, the local power of \(\tau\) is about 1.2 at \(10^{11}\) cm⁻² and close to 1 at \(10^{13}\) cm⁻². These powers assume degenerate carriers, whereas 300 is the room-temperature permittivity of SrTiO3: at \(10^{11}\) cm⁻² the Fermi energy is 0.24 meV, about a hundredth of \(k_BT\) at 300 K. At low temperature the permittivity is of order \(2\times10^4\), and the power is already close to 1 at \(10^{11}\) cm⁻². Exchange lowers the chemical potential of the carriers: for the electrons in the substrate by only a fraction of their confinement energy, but for the more weakly screened holes at the surface by a comparable amount at these densities. It can cancel the slow start and offset part of the band filling, so the power 3/2 is a property of the simplified model and not a prediction for the real interface.

The holes are different. They sit at the surface in the field of the film, which is finite at onset. Their confinement energy does not vanish with \(q\); it adds to \(\Delta\) and raises \(t_c\). For the film of section 6, a triangular well with a hard wall at the surface and the free-electron mass gives about 1.4 eV, which would move the onset from 1.33 to 1.91 nm. The hole then occupies only one or two cells, so an effective mass is a poor guide and this figure is only indicative. The estimate here leaves the confinement out, although it can change the cell count.

## 5. The opposite limit: a thick film

For \(t\gg t_c\) and without band filling,

\[
q=P_0-\frac{P_0t_c}{t},\qquad E=\frac{\Delta}{et}.
\]

The charge tends to \(P_0\), or \(P_0/e=3.25\times10^{14}\) cm⁻², which is half an electron per in-plane cell when \(P_0=e/(2a^2)\). The potential drop stays at \(\Delta/e\), while the field decays as \(1/t\).

With band filling and \(t\gg t_c,\ell\), expansion of the quotient gives

\[
q=P_0\,\frac{1-t_c/t}{1+\ell/t}
=P_0\left[1-\frac{t_c+\ell}{t}+O(t^{-2})\right].
\]

The limit is unchanged and the approach to it is slower. At such densities, however, the filling energy \(e\kappa P_0\) is about 1.6 eV for free-electron masses. One parabolic band per side is then a poor description, and the coefficient \(t_c+\ell\) is only indicative.

## 6. Numbers for the film

With the given \(P_0=0.52\) C/m², \(\varepsilon_r=24\) and \(\Delta=3.25\) eV, the field is

\[
E=\frac{0.52}{8.854\times10^{-12}\times24}\ \text{V/m}
=24.5\ \text{MV/cm},
\]

and the critical thickness is

\[
t_c=\frac{3.25\ \text{V}}{2.447\times10^9\ \text{V/m}}
=1.33\ \text{nm}.
\]

For a rough cell height \(c=0.38\) nm this is 3.5 cells. The potential step per cell is \(Ec=0.930\) V. Three cells give 2.79 V, below the threshold, and four give 3.72 V, above it. Without hole confinement, the first film with charge transfer therefore has four cells and \(t=1.52\) nm.

The count remains four as long as \(3c\leq t_c<4c\). With the other inputs fixed, this allows \(\varepsilon_r\) from 20.6 to 27.5, or \(\Delta\) from 2.79 to 3.72 eV. Here \(t_c\) lies near the middle of the interval, so small changes leave the integer alone, but a 15% decrease in \(\varepsilon_r\) is enough to change it. So are changes of 5% in each of \(\varepsilon_r\), \(\Delta\), \(P_0\) and \(c\), if all four push \(t_c/c\) in the same direction.

For the four-cell film \(\tau=1.52/1.3281-1=0.144\). Without band filling:

- The leading term is \(P_0\tau=0.075\) C/m², 14% above the full result.
- With the correction, \(P_0(\tau-\tau^2)=0.064\) C/m², 2% below it.
- The full result is \(q=0.0656\) C/m², or \(4.1\times10^{13}\) cm⁻².

With free-electron masses on both sides, \(\ell\approx0.64\) nm and \(\lambda\approx0.48\). The full formula then gives \(2.9\times10^{13}\) cm⁻², a reduction of about 30% relative to the value without filling. This figure is tied to one free-mass band per side. The length \(\ell\) falls as the density of states grows, and the real band edges contain several bands; with total density-of-states masses of 6 and 3 electron masses for electrons and holes, for example, the reduction would be about 9%. The Fermi energies of the two sides add up to 0.14 eV. This is small beside \(\Delta\), but near onset the charge is set by the small excess of the potential drop over \(\Delta/e\), here 0.47 V before transfer, and 0.14 V is a sizeable part of that.

## 7. Where the estimate is vulnerable

**Lattice screening.** If the ions were clamped, only electronic screening would remain. A rough electronic permittivity \(\varepsilon_{\rm el}=4.5\) puts the onset at 0.25 nm, less than one cell. Within this model, the four-cell threshold thus rests on the displacement of the ions.

Before transfer \(p=P_0(1-1/\varepsilon_r)=0.498\) C/m². Subtracting the electronic part \(\varepsilon_0(\varepsilon_{\rm el}-1)E\) leaves a lattice part

\[
P_{\rm lat}=P_0\,\frac{\varepsilon_r-\varepsilon_{\rm el}}{\varepsilon_r}
=0.42\ \text{C/m}^2 .
\]

If La³⁺ and Al³⁺, with total charge \(6e\) per cell, shift rigidly against the oxygen ions, the relative displacement is

\[
u=\frac{P_{\rm lat}a^2c}{6e}=0.025\ \text{nm},
\]

about 7% of the cell height. At such a displacement a constant \(\varepsilon_r\) is doubtful. If the lattice stiffens, the effective permittivity and \(t_c\) both fall.

**Breakdown.** The field is 2.4 times 10 MV/cm, a rough breakdown field for SiO2. Oxides with a permittivity as high as that of the film usually break down at lower fields, so the true ratio is probably larger. A bulk figure need not apply to a film of four cells, but leakage and defect formation cannot be dismissed.

**Temperature.** At 300 K the band edge climbs by \(k_BT\) over \(k_BT/(eE)=0.011\) nm, less than 1% of \(t_c\). Thermal smearing is therefore minor compared with one cell. It does round the onset laws of section 4, which hold at zero temperature: with Fermi-Dirac filling of the two free-mass bands at 300 K, about \(4\times10^{12}\) cm⁻² are already transferred at \(t=t_c\), about \(10^{9}\) cm⁻² in the three-cell film, and the four-cell density changes by about 1%.

**Tunnelling.** The energy argument requires that electrons can cross the film. An electron that leaves the surface valence edge is, at depth \(s\), an energy \(eEs\) above the local valence edge and hence inside the gap. A single-band estimate with decay constant \(\sqrt{2meEs}/\hbar\) and the free-electron mass gives the exponent

\[
2\int_0^{t_c}\frac{\sqrt{2meEs}}{\hbar}\,ds
=\frac{4}{3}\,\frac{\sqrt{2m\Delta}}{\hbar}\,t_c=16.4,
\]

where \(eEt_c=\Delta\) was used after integration. The transmission is \(e^{-16.4}\approx8\times10^{-8}\). With an attempt rate \(\Delta/h\approx8\times10^{14}\) s⁻¹, the transfer time is of order \(10^{-8}\) s. Even if this is wrong by several powers of ten, tunnelling does not prevent equilibrium on laboratory time scales near onset. In thicker films \(eEt\) stays near \(\Delta\), so the exponent grows in proportion to \(t\); at \(3t_c\) it is about 49 and the same estimate gives weeks, so the thick-film limit of section 5 need not be reached by this route.

**The real interface.** Conduction at real LaAlO3/SrTiO3 interfaces typically appears at roughly four cells, as in the estimate. This agreement does not establish the mechanism, since the inputs and the neglected hole confinement leave room for a change of one cell or more. The assumption of a clean, stoichiometric film is also open to doubt: oxygen vacancies, adsorbates and intermixing can supply compensating charge. If a surface defect donates electrons to the interface at a lower cost per electron, that cost replaces \(\Delta\). The threshold shifts by

\[
\frac{dt_c}{d\Delta}=\frac{\varepsilon_0\varepsilon_r}{eP_0}=0.41\ \text{nm/eV},
\]

so a cost lower by 1 eV gives 0.92 nm, and the first compensated film has three cells. The same slope applies to first-principles input: a density functional that underestimates \(\Delta\) by 1 eV lowers the estimate by 0.41 nm, provided that \(P_0\) and \(\varepsilon_r\) are held fixed.

Numerical values quoted here were computed with a short program.
